**Edge capture on a terrace with a fast and a slow half**

For uniform deposition, equal site energies and perfectly absorbing edges, the edge beside the fast half captures the share p = (3r+1)/[4(r+1)], where r = D1/D2 is the ratio of the fast to the slow diffusion coefficient. This lies below 3/4 for every finite r. The program asserts the share, the gap below 3/4 and the density peak against a finite-volume solution, and the fate of single atoms against the splitting probability. It also asserts a lattice formula against a steady master equation and a random walk. Further assertions cover a slow region of another width, unequal site energies, emission from the edges, and an extra edge barrier that lifts the share above 3/4. For rough Cu(001)-like parameters at 500 K, with an assumed barrier difference of 0.10 eV, the output gives r = 10.2 and a share of 0.705. It also sizes pair formation, desorption and step motion; the small pair loss does not by itself exclude island growth, which depends on how fast pairs break up.

## Program and output

```python
"""Capture of deposited atoms by the two edges of a two-speed terrace.

Result under test: a terrace 0 < x < L has absorbing edges, uniform deposition,
equal site energies, diffusion coefficient D1 for x < L/2 and D2 for x > L/2.
With r = D1/D2 the edge at x = 0 captures the share
    p = (3 r + 1) / (4 (r + 1)) = 3/4 - 1/(2 (r + 1)) < 3/4.
Lattice version: m sites per half, bond resistance = 1 / (hop rate).
Saddle and site energies are in eV, coverages in atoms per site.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import solve_banded


def share_formula(r):
    return (3 * r + 1) / (4 * (r + 1))


def lattice_formula(m, r_fast, r_mid, r_slow):
    top = (m - 1) * r_fast / 4 + r_mid / 2 + (3 * m + 1) * r_slow / 4
    return top / (m * r_fast + r_mid + m * r_slow)


def solve_continuum(diffusion, source, length=1.0):
    """Finite volumes for -(D n')' = source with n = 0 at both edges."""
    h = length / len(diffusion)
    half = h / (2 * diffusion)
    inner = 1 / (half[:-1] + half[1:])
    left, right = 1 / half[0], 1 / half[-1]
    bands = np.zeros((3, len(diffusion)))
    bands[0, 1:] = -inner
    bands[1] = np.append(left, inner) + np.append(inner, right)
    bands[2, :-1] = -inner
    density = solve_banded((1, 1), bands, source * h)
    return density, left * density[0] / (np.sum(source) * h)


def solve_lattice(saddle, site, kt, attempt, flux, activity=0.0):
    """Steady master equation; returns coverage and net capture rates.

    activity is the common adatom activity of the two emitting edges.
    """
    n = len(site)
    go_left = attempt * np.exp(-(saddle[:-1] - site) / kt)
    go_right = attempt * np.exp(-(saddle[1:] - site) / kt)
    matrix = np.diag(go_left + go_right)
    matrix -= np.diag(go_right[:-1], -1) + np.diag(go_left[1:], 1)
    emit_left = attempt * np.exp(-saddle[0] / kt) * activity
    emit_right = attempt * np.exp(-saddle[-1] / kt) * activity
    source = np.full(n, flux)
    source[0] += emit_left
    source[-1] += emit_right
    coverage = np.linalg.solve(matrix, source)
    return (coverage, go_left[0] * coverage[0] - emit_left,
            go_right[-1] * coverage[-1] - emit_right)


# --- continuum: share, bound, peak density -------------------------------
cells = 400
centres = (np.arange(cells) + 0.5) / cells
uniform = np.ones(cells)
for r in (1.0, 2.0, 10.0, 100.0, 1e4):
    D = np.where(centres < 0.5, r, 1.0)
    density, share = solve_continuum(D, uniform)
    assert abs(share - share_formula(r)) < 1e-7
    assert share < 0.75
    assert abs((0.75 - share) - 1 / (2 * (r + 1))) < 1e-7
    peak = (1 - share_formula(r)) ** 2 / 2
    assert abs(density.max() / peak - 1) < 1e-3
    assert abs(centres[density.argmax()] - share_formula(r)) < 2 / cells

# --- fate of one atom landing at x ---------------------------------------
r = 5.0
D = np.where(centres < 0.5, r, 1.0)
for index in (30, 150, 250, 370):
    point = np.zeros(cells)
    point[index] = 1.0
    x = centres[index]
    total = 0.5 / r + 0.5
    to_right = (0.5 - x) / r + 0.5 if x < 0.5 else 1 - x
    assert abs(solve_continuum(D, point)[1] - to_right / total) < 1e-8

# --- slow part of another width: limit 1 - s/(2L) ------------------------
for slow_width in (0.2, 0.5, 0.8):
    D = np.where(centres < 1 - slow_width, 1e5, 1.0)
    limit = 1 - slow_width / 2
    assert abs(solve_continuum(D, uniform)[1] - limit) < 1e-4

# --- lattice master equation against the lattice formula -----------------
m_test, kt_test = 12, 1.0
for r in (3.0, 50.0, 1e5):
    for mid in (0.0, -np.log(r)):
        S = np.r_[np.full(m_test, -np.log(r)), mid, np.zeros(m_test)]
        _, left, right = solve_lattice(S, np.zeros(2 * m_test),
                                       kt_test, 1.0, 1.0)
        expected = lattice_formula(m_test, 1 / r, np.exp(mid), 1.0)
        assert abs(left / (left + right) - expected) < 1e-7
        if r == 1e5:
            limit = 0.75 if mid == 0.0 else 0.75 + 1 / (4 * m_test)
            assert abs(left / (left + right) - limit) < 1e-4

# --- random walk: hops are biased only at the junction -------------------
rng = np.random.default_rng(7)
m_walk, r_walk, walkers = 10, 9.0, 40000
prob_left = np.full(2 * m_walk + 2, 0.5)
prob_left[m_walk] = r_walk / (r_walk + 1)  # last fast site, slow middle bond
position = rng.integers(1, 2 * m_walk + 1, walkers)
caught_left = 0
while position.size:
    step_left = rng.random(position.size) < prob_left[position]
    position = position + np.where(step_left, -1, 1)
    caught_left += np.count_nonzero(position == 0)
    position = position[(position > 0) & (position < 2 * m_walk + 1)]
walk_share = caught_left / walkers
walk_expected = lattice_formula(m_walk, 1 / r_walk, 1.0, 1.0)
walk_error = np.sqrt(walk_expected * (1 - walk_expected) / walkers)
assert abs(walk_share - walk_expected) < 5 * walk_error

# --- role of site energies and of emission from the edges ----------------
S = np.r_[np.full(m_test, -2.0), np.zeros(m_test + 1)]
flat = np.zeros(2 * m_test)
rough_sites = rng.uniform(-3, -2, 2 * m_test)
_, base_left, base_right = solve_lattice(S, flat, 1.0, 1.0, 1.0)
for sites, activity in ((rough_sites, 0.0), (flat, 20.0), (rough_sites, 20.0)):
    _, left, right = solve_lattice(S, sites, 1.0, 1.0, 1.0, activity)
    assert abs(left - base_left) < 1e-7 and abs(right - base_right) < 1e-7
deep_half = np.r_[np.zeros(m_test), np.full(m_test, -2.0)]
_, left, right = solve_lattice(np.zeros(2 * m_test + 1), deep_half,
                               1.0, 1.0, 1.0)
trap_share = left / (left + right)
assert abs(trap_share - 0.5) < 1e-9

# --- worked example: regime of Cu(001) homoepitaxy, rough values ---------
temperature = 500.0        # K
hop_length = 0.26          # nm
attempt = 1e12             # 1/s per direction
barrier_fast = 0.50        # eV
barrier_extra = 0.10       # eV, model assumption for the slow half
flux = 0.01                # monolayers per second
m = 40
kt = boltzmann * temperature / charge
sites = np.zeros(2 * m)
length = (2 * m + 1) * hop_length


def example_saddles(extra, fast=barrier_fast):
    return np.r_[np.full(m, fast), np.full(m + 1, fast + extra)]


def example_share(saddles):
    _, to_left, to_right = solve_lattice(saddles, sites, kt, attempt, flux)
    return to_left / (to_left + to_right)


rate_fast = attempt * np.exp(-barrier_fast / kt)
rate_slow = attempt * np.exp(-(barrier_fast + barrier_extra) / kt)
D_fast, D_slow = rate_fast * hop_length**2, rate_slow * hop_length**2
ratio = D_fast / D_slow
p = share_formula(ratio)
saddles = example_saddles(barrier_extra)
coverage, left, right = solve_lattice(saddles, sites, kt, attempt, flux)
p_lattice = left / (left + right)
peak_position = p * length
peak_coverage = flux * (length - peak_position) ** 2 / (2 * D_slow)
assert abs(left + right - 2 * m * flux) < 1e-8
assert abs(p_lattice - p) < 1 / (4 * m)
assert abs(coverage.max() / peak_coverage - 1) < 0.03

# Sizes of neglected effects
capture_number, desorption_energy, edge_barrier = 3.0, 3.0, 0.05
site_rates = np.r_[np.full(m, rate_fast), np.full(m, rate_slow)]
pair_loss = np.sum(2 * capture_number * site_rates * coverage**2)
pair_share = pair_loss / (2 * m * flux)
residence = coverage.sum() / (2 * m * flux)
desorbed = residence * attempt * np.exp(-desorption_energy / kt)
motion = flux * length**2 / D_slow
far_barrier = saddles.copy()
far_barrier[-1] += edge_barrier
near_barrier = saddles.copy()
near_barrier[0] += edge_barrier
share_far, share_near = example_share(far_barrier), example_share(near_barrier)
extreme = example_saddles(0.5, barrier_fast + barrier_extra - 0.5)
extreme[-1] += edge_barrier
share_extreme = example_share(extreme)
assert share_near < p_lattice < share_far
assert share_extreme > 0.75
assert max(pair_share, desorbed, motion) < 0.05

print("Share of the fast-side edge, continuum formula")
for r in (1, 2, 10, 100):
    print(f"  D1/D2 = {r:3d}: share = {share_formula(r):.4f}")
print(f"Random walk, 10 sites per half, ratio {r_walk:.0f}: {walk_share:.4f}")
print(f"  lattice formula {walk_expected:.4f}, std. error {walk_error:.4f}")
print(f"Share if slowness comes from deep sites: {trap_share:.4f}")
print("Example inputs (rough Cu(001) regime)")
print(f"  temperature = {temperature:.0f} K, kT = {kt:.5f} eV")
print(f"  hop length = {hop_length:.2f} nm, attempt rate = {attempt:.1e} 1/s")
print(f"  barriers: fast {barrier_fast:.2f} eV, "
      f"slow {barrier_fast + barrier_extra:.2f} eV")
print(f"  flux = {flux:.2f} ML/s, sites per half = {m}")
print(f"  terrace width = {length:.2f} nm")
print("Example results")
print(f"  hop rate per direction, fast = {rate_fast:.3e} 1/s")
print(f"  hop rate per direction, slow = {rate_slow:.3e} 1/s")
print(f"  D1 = {D_fast:.3e} nm^2/s")
print(f"  D2 = {D_slow:.3e} nm^2/s")
print(f"  D1/D2 = {ratio:.3f}")
print(f"  share, continuum = {p:.4f}")
print(f"  gap below 3/4 = {0.75 - p:.4f}")
print(f"  share, lattice = {p_lattice:.4f}")
print(f"  capture, fast-side edge = {left:.4f} atoms/s per edge site")
print(f"  capture, slow-side edge = {right:.4f} atoms/s per edge site")
print(f"  density peak at x = {peak_position:.2f} nm")
print(f"  peak coverage, continuum = {peak_coverage:.3e} ML")
print(f"  peak coverage, lattice = {coverage.max():.3e} ML")
print("Neglected effects")
print(f"  rough inputs: capture number {capture_number:.0f}, "
      f"desorption {desorption_energy:.1f} eV")
print(f"  share of atoms lost to pairs = {pair_share:.2e}")
print(f"  mean residence time = {residence:.2e} s")
print(f"  share desorbed = {desorbed:.1e}")
print(f"  step motion parameter F L^2/D2 = {motion:.2e}")
print(f"  extra edge barrier = {edge_barrier:.2f} eV")
print(f"    at slow-side edge: share = {share_far:.4f}")
print(f"    at fast-side edge: share = {share_near:.4f}")
print(f"    at slow-side edge, D1 >> D2: share = {share_extreme:.4f}")
for extra in (0.08, 0.12):
    print(f"  barrier difference {extra:.2f} eV: "
          f"share = {share_formula(np.exp(extra / kt)):.4f}")
print("OK")
```

Printed output:

```
Share of the fast-side edge, continuum formula
  D1/D2 =   1: share = 0.5000
  D1/D2 =   2: share = 0.5833
  D1/D2 =  10: share = 0.7045
  D1/D2 = 100: share = 0.7450
Random walk, 10 sites per half, ratio 9: 0.6999
  lattice formula 0.7018, std. error 0.0023
Share if slowness comes from deep sites: 0.5000
Example inputs (rough Cu(001) regime)
  temperature = 500 K, kT = 0.04309 eV
  hop length = 0.26 nm, attempt rate = 1.0e+12 1/s
  barriers: fast 0.50 eV, slow 0.60 eV
  flux = 0.01 ML/s, sites per half = 40
  terrace width = 21.06 nm
Example results
  hop rate per direction, fast = 9.125e+06 1/s
  hop rate per direction, slow = 8.959e+05 1/s
  D1 = 6.168e+05 nm^2/s
  D2 = 6.056e+04 nm^2/s
  D1/D2 = 10.185
  share, continuum = 0.7053
  gap below 3/4 = 0.0447
  share, lattice = 0.7057
  capture, fast-side edge = 0.5646 atoms/s per edge site
  capture, slow-side edge = 0.2354 atoms/s per edge site
  density peak at x = 14.85 nm
  peak coverage, continuum = 3.180e-06 ML
  peak coverage, lattice = 3.225e-06 ML
Neglected effects
  rough inputs: capture number 3, desorption 3.0 eV
  share of atoms lost to pairs = 4.94e-03
  mean residence time = 1.69e-04 s
  share desorbed = 9.8e-23
  step motion parameter F L^2/D2 = 7.32e-05
  extra edge barrier = 0.05 eV
    at slow-side edge: share = 0.7194
    at fast-side edge: share = 0.7024
    at slow-side edge, D1 >> D2: share = 0.7627
  barrier difference 0.08 eV: share = 0.6825
  barrier difference 0.12 eV: share = 0.7209
OK
```
